# Backward recoil of a resting target: the role of released energy: test program

```python
# Result under test: a target at rest (mass m2) hit by a projectile (mass m1,
# velocity v0 along +x) obeys  v0*p2x = p2^2/(2*mu) - Q,  so it can recoil
# backward (p2x < 0) only if Q > 0, for unchanged masses.
# Q = final minus initial kinetic energy; mu = reduced mass; E0 = beam energy;
# Ec = energy of relative motion; V = centre-of-mass speed;
# f = sqrt(1 + Q/Ec) = target speed in the centre-of-mass frame divided by V.
# Working units: eV, atomic mass unit u, angstrom; speed unit sqrt(eV/u).
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

m1, m2 = 16.00, 58.69            # oxygen, nickel (u)
E0, Q_size = 30000.0, 400.0      # eV
T_disp = 25.0                    # rough displacement energy, eV
debye_K, temp_K = 450.0, 300.0   # rough Debye temperature; room temperature
M = m1 + m2
mu = m1 * m2 / M
v0 = np.sqrt(2 * E0 / m1)
V = m1 * v0 / M
Ec = 0.5 * mu * v0**2
speed_SI = np.sqrt(sc.e / sc.atomic_mass)
deg = np.degrees


def ratio(q):
    return np.sqrt(1 + q / Ec)


def surplus(w, phi, q):
    """Final kinetic energy minus (E0 + q) when the target leaves with speed w
    at angle phi and the projectile takes the remaining momentum."""
    px = m1 * v0 - m2 * w * np.cos(phi)
    py = -m2 * w * np.sin(phi)
    return 0.5 * m2 * w**2 + (px**2 + py**2) / (2 * m1) - E0 - q


# No backward solution of the conservation laws for Q <= 0
speeds = np.geomspace(1e-3, 3 * v0, 400)
for q in (0.0, -Q_size):
    for phi in np.linspace(np.pi / 2, np.pi, 91):
        assert np.all(surplus(speeds, phi, q) > 0)


# Endothermic cone: largest angle at which the energy balance has a solution
def lowest_surplus(phi):
    return minimize_scalar(lambda w: surplus(w, phi, -Q_size),
                           bounds=(0, 2 * v0), method="bounded",
                           options={"xatol": 1e-9}).fun


cone = brentq(lowest_surplus, 0.1, np.pi / 2)
assert abs(cone - np.arcsin(ratio(-Q_size))) < 1e-6

# Straight-back recoil energy for small and large release
T_back = {}
for q in (1.0, Q_size):
    w = brentq(lambda s: surplus(s, np.pi, q), 0, v0, xtol=1e-14)
    T_back[q] = 0.5 * m2 * w**2
    formula = 0.5 * m2 * V**2 * (ratio(q) - 1)**2
    assert abs(T_back[q] / formula - 1) < 1e-5

# Release needed for a recoil of energy T_disp at 90 and at 180 degrees
w_disp = np.sqrt(2 * T_disp / m2)
Q_side = surplus(w_disp, np.pi / 2, 0.0)
Q_rear = surplus(w_disp, np.pi, 0.0)
assert abs(Q_side - T_disp * (1 + m2 / m1)) < 1e-6
f_needed = 1 + w_disp / V
assert abs(Q_rear - Ec * (f_needed**2 - 1)) < 1e-6
phi_disp = brentq(lambda p: surplus(w_disp, p, Q_size), 0, np.pi)
p_disp = m2 * w_disp
assert abs(np.cos(phi_disp)
           - (p_disp / (2 * mu * v0) - Q_size / (v0 * p_disp))) < 1e-8


# Mass delta passes from target to projectile: threshold from the
# centre-of-mass picture (recoil speed there equals V) against the formula
def threshold(delta):
    m3, m4 = m1 + delta, m2 - delta

    def margin(q):
        return np.sqrt(2 * m3 * (Ec + q) / (m4 * M)) - V
    return brentq(margin, -0.9 * Ec, 5 * Ec, xtol=1e-10)


electron_u = sc.m_e / sc.atomic_mass
for delta in (-1.0, 1.0, 6 * electron_u):
    assert abs(threshold(delta) + delta * E0 / (m1 + delta)) < 1e-5

# Lab-frame trajectories: screened Coulomb repulsion; after closest approach
# the energy q is released as extra repulsion (or absorbed, if q < 0)
coulomb = 8 * 28 * sc.e / (4 * np.pi * sc.epsilon_0) * 1e10   # eV angstrom
screen, release_len = 0.20, 0.30                              # angstrom


def collide(b, q):
    def rhs(t, s, r_min=None):
        d = s[2:4] - s[0:2]
        r = np.hypot(d[0], d[1])
        push = coulomb * np.exp(-r / screen) * (1 / r**2 + 1 / (screen * r))
        if r_min is not None:
            push += q / release_len * np.exp(-(r - r_min) / release_len)
        n = d / r
        return np.concatenate([s[4:8], -push * n / m1, push * n / m2])

    def nearest(t, s):
        return np.dot(s[2:4] - s[0:2], s[6:8] - s[4:6])
    nearest.terminal, nearest.direction = True, 1
    opts = dict(method="DOP853", rtol=1e-11, atol=1e-12, max_step=5e-4)
    start = np.array([-5.0, b, 0.0, 0.0, v0, 0.0, 0.0, 0.0])
    first = solve_ivp(rhs, (0, 1), start, events=nearest, **opts)
    assert first.status == 1
    mid = first.y[:, -1]
    r_min = np.hypot(*(mid[2:4] - mid[0:2]))
    end = solve_ivp(lambda t, s: rhs(t, s, r_min), (0, 0.2), mid,
                    **opts).y[:, -1]
    p2 = m2 * end[6:8]
    rel = end[4:6] - end[6:8]
    push_in = v0 * m2 * mid[6]
    return dict(push_in=push_in, push_out=v0 * p2[0] - push_in,
                total=v0 * p2[0], p_sq=np.dot(p2, p2),
                T2=np.dot(p2, p2) / (2 * m2),
                phi=np.arctan2(abs(p2[1]), p2[0]),
                cos_cm=rel[0] / np.hypot(*rel))


impacts = (0.05, 0.30, 0.80)
runs = {}
for q in (-Q_size, 0.0, Q_size):
    for b in impacts:
        run = runs[q, b] = collide(b, q)
        assert abs(run["total"] - (run["p_sq"] / (2 * mu) - q)) < 0.01
        if q <= 0:
            assert run["total"] > 0
        else:
            assert (run["total"] < 0) == (run["cos_cm"] > 1 / ratio(q))
soft, soft_elastic = runs[Q_size, 0.80], runs[0.0, 0.80]
assert soft["total"] < 0 < runs[Q_size, 0.05]["total"]
assert soft_elastic["total"] < 0.1 * soft_elastic["push_in"]
# In a soft collision the release changes the outgoing push by about -Q/v0
extra_push = soft["push_out"] - soft_elastic["push_out"]
assert abs(extra_push + Q_size) < 0.1 * Q_size

# Sizes of neglected effects
x_D = debye_K / temp_K
kT = sc.k * temp_K / sc.e
integral = quad(lambda x: x**3 / np.expm1(x) if x > 0 else 0.0, 0, x_D)[0]
vib_energy = 9 / 8 * kT * x_D + 9 * kT / x_D**3 * integral
T_axis = vib_energy / 6          # kinetic half, one of three axes
speed_share = np.sqrt(T_axis / T_back[Q_size])
passage_fs = 2 * 0.80e-10 / (v0 * speed_SI) * 1e15
period_fs = sc.h / (sc.k * debye_K) * 1e15
p_electron = np.sqrt(2 * electron_u * Q_size)
p_rear = np.sqrt(2 * m2 * T_back[Q_size])

# Relativistic straight-back energy; the stored energy is projectile rest mass
u_eV = sc.atomic_mass * sc.c**2 / sc.e
a, c = m1 * u_eV, m2 * u_eV
a_star = a + Q_size
p_in = np.sqrt(E0 * (E0 + 2 * a_star))
E_tot = a_star + E0 + c
s_inv = (a_star + c)**2 + 2 * c * E0
p_cm = np.sqrt((s_inv - (a + c)**2) * (s_inv - (a - c)**2) / (4 * s_inv))
beta = p_in / E_tot
p_lab = (p_cm - beta * np.hypot(p_cm, c)) / np.sqrt(1 - beta**2)
rel_change = p_lab**2 / (2 * c) / T_back[Q_size] - 1
assert p_lab > 0 and abs(rel_change) < 0.01

print(f"Projectile mass (O): {m1:.2f} u; target mass (Ni): {m2:.2f} u")
print(f"Beam energy E0: {E0:.0f} eV; size of Q: {Q_size:.0f} eV")
print(f"Projectile speed v0: {v0 * speed_SI / 1e3:.1f} km/s")
print(f"Centre-of-mass speed V: {V * speed_SI / 1e3:.1f} km/s")
print(f"Reduced mass mu: {mu:.3f} u")
print(f"Energy of relative motion Ec: {Ec:.0f} eV")
print(f"Target energy at speed V: {0.5 * m2 * V**2:.0f} eV")
for q in (-Q_size, 0.0, Q_size):
    print(f"Speed ratio f at Q = {q:+.0f} eV: {ratio(q):.5f}")
print(f"Largest recoil angle at Q = -400 eV: {deg(cone):.2f} deg")
print(f"Straight-back energy at Q = +1 eV: {T_back[1.0]:.2e} eV")
print(f"Straight-back energy at Q = +400 eV: {T_back[Q_size]:.3f} eV")
print(f"Backward energy bound Q*m1/(m1+m2): {Q_size * m1 / M:.1f} eV")
print(f"Limiting CM deflection: {deg(np.arccos(1 / ratio(Q_size))):.2f} deg")
print(f"Rough displacement energy: {T_disp:.0f} eV")
print(f"Q needed for that energy at 90 deg: {Q_side:.1f} eV")
print(f"Q needed for that energy at 180 deg: {Q_rear:.0f} eV")
print(f"Angle of 25 eV recoil at Q = +400 eV: {deg(phi_disp):.2f} deg")
print(f"Model screening length: {screen:.2f} angstrom")
print(f"Model release length: {release_len:.2f} angstrom")
print("Trajectories: Q, T2 in eV; impact parameter b in angstrom;")
print("in, out, total = v0*p2x gained before, after, overall, in eV;")
print("phi = recoil angle, CM = projectile CM deflection, in deg")
for (q, b), r in runs.items():
    print(f"Q={q:+.0f} b={b:.2f}: in {r['push_in']:.2f} "
          f"out {r['push_out']:.2f} total {r['total']:.2f} "
          f"T2 {r['T2']:.2f} phi {deg(r['phi']):.2f} "
          f"CM {deg(np.arccos(r['cos_cm'])):.2f}")
print(f"Change of soft outgoing push by release: {extra_push:.1f} eV")
print(f"Threshold Q, target gains 1 u: {threshold(-1.0):.1f} eV")
print(f"Threshold Q, target loses 1 u: {threshold(1.0):.1f} eV")
print(f"Threshold Q, 6 electrons captured: {threshold(6 * electron_u):.2f} eV")
print(f"Temperature: {temp_K:.0f} K; rough Debye temp.: {debye_K:.0f} K")
print(f"Ni vibrational kinetic energy per axis: {T_axis:.4f} eV")
print(f"Its rms speed / straight-back speed: {speed_share:.2f}")
print(f"Passage time 2b/v0 at b = 0.80 angstrom: {passage_fs:.2f} fs")
print(f"Shortest lattice period (Debye): {period_fs:.0f} fs")
print(f"Momentum of 400 eV electron / straight-back: {p_electron / p_rear:.3f}")
print(f"Relativistic change of straight-back energy: {rel_change:.1e}")
print("PASS")
```

Running it gives:

```
Projectile mass (O): 16.00 u; target mass (Ni): 58.69 u
Beam energy E0: 30000 eV; size of Q: 400 eV
Projectile speed v0: 601.5 km/s
Centre-of-mass speed V: 128.9 km/s
Reduced mass mu: 12.572 u
Energy of relative motion Ec: 23573 eV
Target energy at speed V: 5050 eV
Speed ratio f at Q = -400 eV: 0.99148
Speed ratio f at Q = +0 eV: 1.00000
Speed ratio f at Q = +400 eV: 1.00845
Largest recoil angle at Q = -400 eV: 82.52 deg
Straight-back energy at Q = +1 eV: 2.27e-06 eV
Straight-back energy at Q = +400 eV: 0.360 eV
Backward energy bound Q*m1/(m1+m2): 85.7 eV
Limiting CM deflection: 7.42 deg
Rough displacement energy: 25 eV
Q needed for that energy at 90 deg: 116.7 eV
Q needed for that energy at 180 deg: 3434 eV
Angle of 25 eV recoil at Q = +400 eV: 94.90 deg
Model screening length: 0.20 angstrom
Model release length: 0.30 angstrom
Trajectories: Q, T2 in eV; impact parameter b in angstrom;
in, out, total = v0*p2x gained before, after, overall, in eV;
phi = recoil angle, CM = projectile CM deflection, in deg
Q=-400 b=0.05: in 31195.33 out 15510.20 total 46705.53 T2 9919.51 phi 45.02 CM 89.46
Q=-400 b=0.30: in 2345.56 out -1322.36 total 1023.21 T2 133.50 phi 82.33 CM 9.35
Q=-400 b=0.80: in 73.75 out 329.61 total 403.36 T2 0.72 phi 44.26 CM 0.48
Q=+0 b=0.05: in 31195.33 out 15634.97 total 46830.30 T2 10031.93 phi 45.19 CM 89.62
Q=+0 b=0.30: in 2345.56 out -1644.83 total 700.74 T2 150.11 phi 85.05 CM 9.89
Q=+0 b=0.80: in 73.75 out -72.06 total 1.69 T2 0.36 phi 89.76 CM 0.49
Q=+400 b=0.05: in 31195.33 out 15760.16 total 46955.49 T2 10144.43 phi 45.36 CM 89.77
Q=+400 b=0.30: in 2345.56 out -1960.18 total 385.39 T2 168.24 phi 87.43 CM 10.42
Q=+400 b=0.80: in 73.75 out -457.44 total -383.68 T2 3.50 phi 108.02 CM 1.42
Change of soft outgoing push by release: -385.4 eV
Threshold Q, target gains 1 u: 2000.0 eV
Threshold Q, target loses 1 u: -1764.7 eV
Threshold Q, 6 electrons captured: -6.17 eV
Temperature: 300 K; rough Debye temp.: 450 K
Ni vibrational kinetic energy per axis: 0.0143 eV
Its rms speed / straight-back speed: 0.20
Passage time 2b/v0 at b = 0.80 angstrom: 0.27 fs
Shortest lattice period (Debye): 107 fs
Momentum of 400 eV electron / straight-back: 0.102
Relativistic change of straight-back energy: -1.0e-06
PASS
```
